# Why a narrow interface defect band gives a finite barrier plateau

## The energy scale fixed by symmetry and dimensions

Consider a metal, an interlayer of thickness $d$ and permittivity $\varepsilon$, and an n-type semiconductor. Defects with areal density $N$ sit at the inner face of the interlayer. Averaged over the plane, their charge is a uniform sheet, and with its image in the metal it forms a dipole layer. Translational symmetry along the plane leaves only a field normal to it. Because the layer is neutral as a whole, Gauss's law makes its field vanish outside, so its potential beyond the layer is constant. Superposition makes the potential step proportional to the charge.

The quantity $e^2/\varepsilon$ has the dimension energy times length, $N$ is an inverse length squared, and $d$ is the only length in the smooth sheet problem. The only energy linear in $N$ is therefore a number times

$$U=\frac{e^2Nd}{\varepsilon}. $$

Gauss's law will show that the number is one. Each defect is assumed to exchange one electron, so its filled fraction $f$ runs from 0 to 1, and the defect dipole can change by at most $U$. The defects can thus compensate a finite change of metal work function and no more. The width $w$ of their band supplies a second energy, and $w/U$ decides how flat the compensated region is.

## Three contributions to the barrier

Let $W$ be the metal work function, $\chi$ the electron affinity, and $B=E_c-E_F$ the barrier at the interface. All depths are measured downward from the conduction edge $E_c$. The metal and the interface states are in equilibrium. Depletion charge, image force and disorder are omitted here and weighed later.

**Bare contact.** Without interface charge the vacuum levels align, so $B=W-\chi$ and $dB/dW=1$.

**Interface dipole.** Put $n$ extra electrons per area on the inner face. The metal acquires charge $+en$ per area, and the field between metal and sheet has magnitude $en/\varepsilon$, pointing from metal to sheet. The electrostatic potential falls by $end/\varepsilon$ across the interlayer. An electron has charge $-e$, so its energy rises by

$$an,\qquad a=\frac{e^2d}{\varepsilon}. $$

Beyond the sheet the field vanishes, and the whole conduction edge is raised by this amount:

$$B=W-\chi+an. \tag{1}$$

Extra electrons raise the barrier; missing electrons lower it.

**Charge in the interface states.** Suppose a smooth background of $D_b$ states per area and energy is neutral when $B=B_n$. If $B<B_n$, the Fermi level lies above the neutrality level and the background holds $D_b(B_n-B)$ extra electrons.

For the defects, set $\nu=1$ for donors, which are neutral when full, and $\nu=0$ for acceptors, which are neutral when empty. They hold $N(f-\nu)$ extra electrons. Hence

$$n=D_b(B_n-B)+N(f-\nu). $$

Inserting this in (1), using $U=aN$, and moving the charge terms to the left gives

$$B+aD_b(B-B_n)+U[\nu-f(B)]=W-\chi. \tag{2}$$

Define $S_0=1/(1+aD_b)$, so that $aD_b=1/S_0-1$. Multiplying (2) by $S_0$ gives

$$B=S_0\{W-\chi-U[\nu-f(B)]\}+(1-S_0)B_n. \tag{3}$$

With no defects this is a straight line of slope $S_0$. The background pins weakly or strongly, but equally at every barrier for which $D_b$ is constant. That is uniform pinning.

## Following the occupation

Take a band of constant density between depths $x_1=x_0-w/2$ and $x_2=x_0+w/2$. At zero temperature a state is filled if it lies below $E_F$, that is, if its depth exceeds $B$. Therefore

$$f(B)=\begin{cases}1,&B<x_1,\\(x_2-B)/w,&x_1<B<x_2,\\0,&B>x_2.\end{cases} $$

Since $f$ never increases with $B$, the left side of (2) rises strictly with $B$. Each $W$ has one solution.

**Empty band.** Start with a metal of large work function. The Fermi level lies below the band and $f=0$, so

$$B=S_0(W-\chi-\nu U)+(1-S_0)B_n. $$

Donors are all positive and acceptors all neutral. In both cases the defect charge is constant: it may displace the line, but it cannot oppose a further change of $W$. The slope is $S_0$.

**Partial filling.** Lower $W$ until $B=x_2$. A further decrease starts to lower $B$, which brings the Fermi level into the band. Electrons enter the defects, and their dipole raises the conduction edge again. With $f=(x_2-B)/w$, a small change in (2) gives

$$\left(1+aD_b+\frac{U}{w}\right)\delta B=\delta W, $$

$$\frac{dB}{dW}=\frac{1}{1/S_0+U/w}
=\frac{S_0}{1+S_0U/w}. \tag{4}$$

If $w\ll S_0U$, a minute movement of the Fermi level transfers enough charge to cancel most of the change in work function. This negative feedback makes the plateau.

**Full band.** The barrier reaches $x_1$ when the last place is filled. Lowering $W$ further cannot add defect electrons. Setting $f=1$,

$$B=S_0[W-\chi+(1-\nu)U]+(1-S_0)B_n, $$

and the slope is $S_0$ again. Both ends of the plateau have the same cause: the defect charge has stopped responding.

The two ends follow from (2). At the full end $B=x_1$ and $f=1$; at the empty end $B=x_2$ and $f=0$:

$$W_{\rm full}=\chi+x_1+aD_b(x_1-B_n)-(1-\nu)U, $$

$$W_{\rm empty}=\chi+x_2+aD_b(x_2-B_n)+\nu U. $$

Subtracting, and using $x_2-x_1=w$,

$$W_{\rm empty}-W_{\rm full}=(1+aD_b)w+U=U+\frac{w}{S_0}. \tag{5}$$

Across this range the barrier changes by only $w$. For a smeared sheet of charge the plateau sits at the energy of the band, whether or not the defects are neutral there; the discreteness of the charges shifts it, as discussed below. Replacing donors by acceptors shifts both ends down by $U$ in $W$ and leaves the plateau barrier unchanged.

## Range and flatness are separate quantities

For a band of any shape, let $D_d(B)=-N\,df/dB$ be its density of states at zero temperature. Differentiating (2) with respect to $B$ gives

$$\frac{dW}{dB}=\frac1{S_0}+aD_d(B). $$

Subtract the background term and integrate across the whole band:

$$\int\left(\frac{dW}{dB}-\frac1{S_0}\right)dB
=a\int D_d\,dB=aN=U. \tag{6}$$

The number of states fixes the displacement of the outer branches along $W$. Their density at the Fermi level fixes the local flatness. A narrow band spends its whole budget $U$ within a small interval of barrier height.

Now spread the same $N$ states evenly over the gap $E_g$, with their neutrality level also at $B_n$. They add a density $N/E_g$ to the background, and the slope becomes

$$S_u=\frac{1}{1/S_0+U/E_g} \tag{7}$$

throughout the gap. If $S_0U\ll E_g$, the added states reduce the slope only slightly, but they do so everywhere: no interval is left to the background alone. To reach the flatness of (4) throughout the gap, the density $N/w$ would be needed everywhere, hence $NE_g/w$ states in all.

## Temperature rounds the three branches

At temperature $T$, without spin degeneracy, a state at depth $x$ is filled with probability $p=[1+e^{(B-x)/kT}]^{-1}$, so

$$f=\frac1w\int_{x_1}^{x_2}p\,dx. $$

Because $p$ depends on $B-x$ alone, $\partial p/\partial B=-\partial p/\partial x$. The integral of the derivative is then a difference of end values:

$$-\frac{df}{dB}=\frac{p(x_2)-p(x_1)}w. $$

At the band centre, $B=x_0$, write $u=w/2kT$. The difference is

$$\frac1{1+e^{-u}}-\frac1{1+e^u}=\frac{e^u-1}{e^u+1}=\tanh\frac u2, $$

and the slope there is

$$\frac{dB}{dW}=\frac1{1/S_0+(U/w)\tanh(w/4kT)}. \tag{8}$$

For $w\gg4kT$ this returns to (4). For $w\to0$, $\tanh(w/4kT)\to w/4kT$, and the slope tends to $1/(1/S_0+U/4kT)$. Even a single sharp level therefore gives a finite slope at finite temperature. A good plateau needs both $w$ and $4kT$ small compared with $S_0U$.

## Weighing the terms for a contact to AlN

Take a 1 nm alumina-like interlayer on AlN, with relative permittivity 9 for both materials, $E_g=6.1$ eV and $\chi=1.0$ eV. These are rough values. The model band has $N=4\times10^{13}$ cm$^{-2}$ donors, $x_0=3.4$ eV and $w=0.1$ eV; it is not assigned to a known defect. The background has $D_b=10^{13}$ cm$^{-2}$ eV$^{-1}$ and $B_n=3.0$ eV.

With $a=2.01$ eV nm$^2$ and $N=0.4$ nm$^{-2}$,

$$U=2.01\times0.4=0.804\ {\rm eV},\qquad
S_0=\frac1{1+2.01\times0.1}=0.833. $$

The narrowness condition compares $w=0.1$ eV with $S_0U=0.67$ eV. The plateau should extend over

$$0.804+\frac{0.1}{0.833}=0.924\ {\rm eV}, $$

from $W=4.42$ eV, full, to $W=5.34$ eV, empty. As a test, the total energy of discrete levels was minimized on a grid of work functions spaced by 0.004 eV. The partly filled region was 0.920 eV long. Halving $N$ at fixed $w$ gave 0.520 eV, against 0.522 eV from (5). For a Gaussian band of standard deviation 0.1 eV the outer branches were displaced by 0.804 eV, as (6) requires.

In the partly filled region at 0 K, the slope is $1/(1.20+8.04)=0.108$. A change of 1 eV in work function, if the window were that long, would be shared as follows: 0.108 eV changes the barrier, $0.201\times0.108=0.022$ eV is taken up by the background dipole, and $8.04\times0.108=0.87$ eV by the defects. The defect term dominates because its states are concentrated at the Fermi level.

At 300 K the sequence from empty to full is:

| $W$ (eV) | $f$ | $B$ (eV) |
|---:|---:|---:|
| 5.8 | 0.00 | 3.83 |
| 5.4 | 0.02 | 3.51 |
| 5.2 | 0.18 | 3.45 |
| 4.8 | 0.59 | 3.39 |
| 4.6 | 0.79 | 3.36 |
| 4.4 | 0.96 | 3.31 |
| 4.0 | 1.00 | 3.00 |

The row at 4.8 eV can be checked by putting its filled fraction into equation (3). The unfilled fraction is 0.415, so $U(1-f)=0.334$ eV and

$$B=0.833(3.8-0.334)+0.167\times3.0=3.39\ {\rm eV}. $$

Between $W=5.2$ and 4.6 eV the barrier falls by 0.09 eV. With the same states spread over the gap it falls by 0.45 eV, at the constant slope $1/(1.20+0.804/6.1)=0.75$. Plateau flatness throughout the gap would require $2.4\times10^{15}$ states cm$^{-2}$, about two for every surface site of one kind.

Equation (8) gives mid-plateau slopes of 0.14 at 300 K and 0.21 at 600 K: heating tilts the plateau but does not alter the budget $U$.

## Weighing what the model leaves out

**Equilibrium with the metal.** A rough tunnelling time is $\tau=e^{2\kappa d}/\nu_0$, with $\kappa=\sqrt{2m_e\phi}/\hbar$, interlayer barrier $\phi=3$ eV and attempt rate $\nu_0=10^{13}$ s$^{-1}$. With the free-electron mass $m_e$ it is about $5\ \mu$s; the smaller tunnelling mass usual in oxides makes it shorter. Thermal emission to the conduction band, estimated as $e^{x_0/kT}/\nu_0$, takes $10^{44}$ s at 300 K. The occupation is thus set through the metal. Since $\kappa d$ grows with thickness, the same estimate for 3 nm gives about $10^{10}$ s, but only about 0.5 s if the tunnelling mass is $0.3m_e$. The barrier $\phi$ is equally uncertain: with $\phi=4.4$ eV the last figure becomes about 200 s. Whether the defect charge can follow the metal at that thickness therefore depends on the tunnelling mass and barrier. If the charge is frozen, the equilibrium plateau does not form by this route.

**Depletion charge.** For donor density $N_D$ and bulk Fermi depth $\xi$, integrating Poisson's equation over a depleted width $\ell$ gives $B-\xi=e^2N_D\ell^2/2\varepsilon$. The charge number per area is $n_D=N_D\ell$. With $N_D=10^{18}$ cm$^{-3}$ and $\xi=0.2$ eV, $\ell=56$ nm and $n_D=5.6\times10^{12}$ cm$^{-2}$ at mid-plateau. This positive charge subtracts $an_D=0.11$ eV from the right side of (2). The barrier falls by only 0.016 eV at mid-plateau, but by 0.087 eV at $W=4.0$ eV. The partly filled band opposes this perturbation just as it opposes a change of metal.

**Image force and tunnelling.** The field $F$ at the AlN surface is 1.1 MV/cm. If the image plane lay at that surface, the energy $-eFz-e^2/(16\pi\varepsilon z)$ would have its maximum lowered by $\sqrt{e^3F/4\pi\varepsilon}=0.135$ eV. Here, however, the image plane is 1 nm away. The maximum of that expression lies at $z=\sqrt{e/16\pi\varepsilon F}\approx0.6$ nm, inside the interlayer. Within the AlN the highest point is then the interface itself, where the lowering is $e^2/(16\pi\varepsilon d)=0.04$ eV. The tunnelling energy $E_{00}=(e\hbar/2)\sqrt{N_D/m^*\varepsilon}$, with $m^*=0.33m_e$, is 0.011 eV against $kT=0.026$ eV. For a parabolic barrier of height $B-\xi=3.2$ eV, the gain in transmission with energy balances the loss in the Boltzmann factor at $(B-\xi)\tanh^2(E_{00}/kT)\approx0.5$ eV below the top. Most of the current then passes by thermally assisted tunnelling around that energy, not over the barrier. This figure is for zero bias; a forward bias that reduces the band bending to 1 eV moves the peak to about 0.16 eV below the top. These effects alter the barrier inferred from current; they are distinct from the pinning of $B$.

**Single-defect shifts.** The same 0.04 eV is the energy by which a charged defect is stabilized by its own image. For a donor this favours the empty state and makes the level shallower. If its filled state has spin degeneracy two and its empty state one, the level is effectively $kT\ln2=0.018$ eV deeper at 300 K. Both shifts move the plateau without removing it.

**Random charges.** If the charges are placed independently and their potential is treated as frozen, this appears as the largest threat to flatness among the terms computed here. A charge and its image give a potential energy of magnitude

$$v(r)=\frac{e^2}{4\pi\varepsilon}\left(\frac1r-\frac1{\sqrt{r^2+4d^2}}\right) $$

at lateral distance $r$. For uncorrelated charges of density $N/2$, the variances of independent area elements add:

$$\sigma^2=\frac N2\int_{r_0}^{\infty}v(r)^2\,2\pi r\,dr. $$

With $r_0=0.311$ nm, one lattice constant, $\sigma=0.16$ eV, which exceeds the intrinsic width $w$. The integral grows logarithmically as $r_0$ shrinks: $r_0=0.15$ and 0.6 nm give 0.21 and 0.11 eV. Treating it as a fixed Gaussian broadening raises the mid-plateau slope at 300 K from 0.14 to 0.32. In this estimate the plateau becomes a tilted shoulder, still flatter than the uniform case at 0.75. The estimate ignores correlations between charges and screening by the background. In equilibrium, charges of one sign avoid one another, so each feels less repulsion than the smeared sheet assigns to it, and the frozen estimate misjudges the shape. Sampling the equilibrium occupation of randomly placed defects at 300 K with the pair energy $v(r)$ and a smooth background gives $B\approx3.29$ eV at half filling, about 0.11 eV below the smeared-sheet value. The barrier stays within about 0.01 eV of this from $W=4.4$ to 4.8 eV, flatter than the smeared sheet, and then rises with a slope of about 0.5 near $W=5.2$ eV, where the last and closest-spaced defects are costly to charge. Discreteness thus shifts the plateau, shortens its flat part and makes it asymmetric, while the outer branches and the budget $U$ are unchanged.

## Reading the result for real contacts

The assumed defect density is about one per thirty surface sites and describes a heavily defective interface. At $10^{12}$ cm$^{-2}$, with the same interlayer, $U$ would be 0.02 eV, less than the band width, and there would be no useful plateau. The affinity of AlN is uncertain, and an error in it moves the window by the same amount in $W$.

Real c-plane AlN is also polar. Its spontaneous polarization is roughly 8 µC/cm$^2$, equivalent to $5\times10^{13}$ charges cm$^{-2}$. If this were wholly uncompensated at the interface, $an$ would move the window by about 1 eV, in a direction set by the crystal polarity. Most of the available metals could then fall on one outer branch. Without polarization or depletion charge, the interlayer field at the empty end is $(5.34-1.0-3.45)/1.0\approx0.9$ V/nm, or 9 MV/cm. The depletion charge found above raises it to about 10 MV/cm, the rough breakdown scale for alumina, so that end may be hard to reach in a durable device. Uncompensated polarization would add or subtract about another 10 MV/cm; with the polarity that adds, the whole window would lie beyond this scale.

Within this model, changing the metal is an ineffective way to tune the barrier while the band is partly filled. It becomes effective again outside the window, with slope $S_0$, provided the background is weak and the interface itself does not change with the metal. A flat series of barriers from a few metals therefore does not establish uniform pinning: those metals may all lie within one window. The numerical output gives the remaining entries of the sweep.

## Calculated quantities

```
Gap 6.1 eV, affinity 1.0 eV, permittivity 9.0, mass 0.33 m_e
Interlayer thickness 1.0 nm; lattice constant 0.311 nm
Defects N 4.0e+13 cm^-2; band centre 3.4 eV, width 0.1 eV
Background 1.0e+13 cm^-2 eV^-1; neutrality depth 3.0 eV
Dipole coefficient a 2.0106 eV nm^2; U 0.804 eV
Background slope S0 0.833; S0*U 0.670 eV
Donor window, full end 4.420 eV, empty end 5.345 eV
Window middle 4.883 eV; length 0.924 eV
Barrier at full end 3.350 eV, empty end 3.450 eV
Acceptor window 3.616 to 4.540 eV
Scanned length: N 0.920 eV, N/2 0.520 eV
Branch displacement for Gaussian band 0.804 eV
300 K: W (eV), filled fraction, barrier (eV), uniform-case barrier at 0 K (eV)
  4.0  1.000  3.000  3.000
  4.2  1.000  3.166  3.150
  4.4  0.959  3.305  3.300
  4.6  0.788  3.357  3.450
  4.8  0.585  3.388  3.600
  5.0  0.379  3.416  3.750
  5.2  0.178  3.449  3.900
  5.4  0.023  3.511  4.050
  5.6  0.000  3.663  4.200
  5.8  0.000  3.829  4.350
Mid-plateau slope: 0 K 0.108, 300 K 0.139, 600 K 0.208
Uniform-case slope 0.750
Uniform-case barrier change over window 0.693 eV
States for plateau slope over whole gap 2.44e+15 cm^-2
Surface sites of one kind 1.19e+15 cm^-2
Neglected effects:
Thermal energy at 300 K 0.0259 eV; kT ln 2 0.018 eV
Doping 1.0e+18 cm^-3; bulk Fermi depth 0.2 eV
Depletion width 56.3 nm; charge 5.63e+12 e/cm^2
Depletion shift of barrier, mid-plateau -0.016 eV
Depletion shift of barrier, W = 4.0 eV -0.087 eV
Semiconductor peak field 1.13 MV/cm
Interlayer field at empty end 8.95 MV/cm
Image-force lowering 0.135 eV
Tunnelling energy E00 0.0108 eV
Self-image energy of one charge 0.040 eV
Interlayer barrier 3.0 eV; attempt rate 1e+13 1/s
log10 of time in s: metal tunnelling -5.3, emission 44.1
Random-charge rms potential at half filling 0.158 eV
Mid-plateau slope at 300 K with this broadening 0.320
```
